\section{Response of the average sign of ideal fermions in a harmonic trap}

\subsection{Model and question}

Ten $^{6}$Li atoms, fermions of mass $m=6.015$~amu, occupy one internal state in an isotropic three-dimensional harmonic trap of frequency $\omega/2\pi=1000$~Hz at the temperature $T=100$~nK. The atoms are taken to be non-interacting and are described by the canonical ensemble with $\beta=1/k_{\rm B}T$. To allow for a deformed trap, the one-particle Hamiltonian is written with three frequencies,
\begin{equation}
h=-\frac{\hbar^2}{2m}\nabla^2+\frac{m}{2}\sum_{\alpha=x,y,z}\omega_\alpha^2x_\alpha^2,\qquad b_\alpha=\beta\hbar\omega_\alpha .
\end{equation}
The conditions just listed define the reference state, in which $N=10$ and all three $b_\alpha$ equal $b=0.480$.

A path-integral Monte Carlo simulation that samples permutations explicitly has an average sign $S$. In which direction, and by how much, does $S$ move when one of the following changes is made to the reference state?
\begin{enumerate}
\item[(a)] The temperature is halved, or the trap frequency is doubled.
\item[(b)] The mass is doubled, at fixed frequency or at fixed spring constant.
\item[(c)] The number of atoms is doubled.
\item[(d)] Five of the ten atoms are moved to a second internal state.
\item[(e)] One axis of the trap is stiffened, or the motion along one or two axes is frozen.
\item[(f)] The continuous paths are replaced by paths of two time slices.
\end{enumerate}
Each change is treated first by reasoning, from two inequalities and a count of pairs, and then by calculation with the canonical recursion.

\subsection{The sign and the recursion}

Let $\xi=+1$ for bosons and $\xi=-1$ for fermions, and let $\rho(\mathbf r,\mathbf r')=\langle\mathbf r|e^{-\beta h}|\mathbf r'\rangle$. The trace over symmetric or antisymmetric states of $N$ particles in one internal state is
\begin{equation}
Z_N^{\xi}=\frac{1}{N!}\sum_{\sigma}\xi^{|\sigma|}\int\prod_{j=1}^{N}d^3r_j\,\rho(\mathbf r_j,\mathbf r_{\sigma(j)}).
\label{eq:perm}
\end{equation}
The sum runs over all permutations $\sigma$, and $|\sigma|$ is $N$ minus the number of cycles of $\sigma$. Each factor $\rho$ is an integral over imaginary-time paths of positive weight. The simulation draws permutations and paths with the bosonic weight and attaches to each sample the sign $s=(-1)^{|\sigma|}$. The mean of $s$ and its negative logarithm are
\begin{equation}
S=\frac{Z_N^{-}}{Z_N^{+}},\qquad \Lambda=-\ln S .
\label{eq:sign}
\end{equation}
If several internal states have fixed populations, permutations act within each of them separately. The signs of the species then multiply, and their values of $\Lambda$ add. Since $s^2=1$, the variance of $s$ is $1-S^2$, and the number of independent samples that determines $S$ with the relative standard error $\delta$ is
\begin{equation}
M=\frac{S^{-2}-1}{\delta^2}.
\label{eq:cost}
\end{equation}
All values of $M$ below refer to $\delta=0.01$.

The integral in Eq.~\eqref{eq:perm} factorises over the cycles of $\sigma$. A cycle of length $k$ joins $k$ factors $\rho$ into a closed chain and gives $z_k=\mathrm{Tr}\,e^{-k\beta h}=Z_1(k\beta)$, together with the factor $\xi^{k-1}$. Now sort the permutations by the length $k$ of the cycle that contains particle $N$. The other $k-1$ members of this cycle can be chosen, in order, in $(N-1)!/(N-k)!$ ways. The sum over all permutations of the remaining particles is $(N-k)!\,Z_{N-k}^{\xi}$. Division by $N!$ leaves
\begin{equation}
Z_N^{\xi}=\frac1N\sum_{k=1}^{N}\xi^{k-1}z_k\,Z_{N-k}^{\xi},\qquad Z_0^{\xi}=1 .
\label{eq:rec}
\end{equation}

For the trap, the geometric sum over the levels of each axis gives
\begin{equation}
z_k=\prod_\alpha\frac{1}{2\sinh(kb_\alpha/2)},\qquad
r_k\equiv\frac{z_k}{z_1^k}=\prod_\alpha\frac{(1-e^{-b_\alpha})^k}{1-e^{-kb_\alpha}} .
\label{eq:rk}
\end{equation}
The ratio $r_k$ is the weight of a cycle of length $k$ relative to that of $k$ separate closed paths. If $\sigma$ has $c_k$ cycles of length $k$, Eq.~\eqref{eq:perm} becomes
\begin{equation}
W_N^{\xi}\equiv\frac{N!\,Z_N^{\xi}}{z_1^N}=\sum_\sigma\xi^{|\sigma|}\prod_k r_k^{c_k},
\label{eq:W}
\end{equation}
and the recursion reads $W_N^\xi=\sum_{k}\xi^{k-1}r_kW_{N-k}^\xi\,(N-1)!/(N-k)!$. This is the expansion along the last row of the determinant
\begin{equation}
W_N^{\xi}=\det\begin{pmatrix}
1&-\xi&0&\cdots&0\\
r_2&1&-2\xi&\cdots&0\\
\vdots&&\ddots&\ddots&\vdots\\
r_{N-1}&\cdots&r_2&1&-(N-1)\xi\\
r_N&\cdots&r_3&r_2&1
\end{pmatrix}.
\label{eq:det}
\end{equation}
We write $F_N=W_N^{-}$ and $B_N=W_N^{+}$, so that the sign of $N$ atoms is $S_N=F_N/B_N$. In the reference state $F_{10}=0.570$ and $B_{10}=1.85$, which gives $S_{\rm ref}=0.308$, $\Lambda_{\rm ref}=1.178$ and $M=9.6 \times 10^{4}$.

\subsection{Two inequalities for the direction}

Label the one-particle levels by $i=(n_x,n_y,n_z)$, with Boltzmann probabilities $p_i=\prod_\alpha(1-e^{-b_\alpha})e^{-b_\alpha n_\alpha}$. A fermionic state is a set of $N$ different levels, so for any fixed ordering of the labels
\begin{equation}
F_N=N!\sum_{i_1<\dots<i_N}p_{i_1}\cdots p_{i_N}.
\label{eq:F}
\end{equation}
Thus $F_N$ is the probability that $N$ independent draws from the distribution $p_i$ are all different, and it is positive. By Eq.~\eqref{eq:W}, $B_N$ is a polynomial in the $r_k$ with positive coefficients.

The first inequality states that raising any one $b_\alpha$ lowers the sign:
\begin{equation}
\frac{\partial S_N}{\partial b_\alpha}<0\qquad(N\ge2).
\label{eq:rule1}
\end{equation}
The denominator $B_N$ grows with $b_\alpha$, because for $k\ge2$
\begin{equation}
\frac{\partial\ln r_k}{\partial b_\alpha}=\frac{k}{e^{b_\alpha}-1}-\frac{k}{e^{kb_\alpha}-1}>0 .
\end{equation}
For the numerator we use $\partial p_i/\partial b_\alpha=-p_i(n_\alpha-\bar n_\alpha)$, where the bar denotes the mean over $p_i$, and find
\begin{equation}
\frac{\partial F_N}{\partial b_\alpha}=-N\sum_i p_i\,(n_\alpha-\bar n_\alpha)\,F_{N-1}^{(i)} .
\end{equation}
Here $F_{N-1}^{(i)}$ is the sum \eqref{eq:F} for $N-1$ particles with level $i$ left out. Leaving out a less probable level leaves a larger sum, so $F_{N-1}^{(i)}$ increases with $n_\alpha$ when the other two quantum numbers are fixed. The sum over $n_\alpha$ is then proportional to the covariance of two increasing functions, which is positive by Chebyshev's sum inequality. Hence $F_N$ falls while $B_N$ grows, and Eq.~\eqref{eq:rule1} follows.

The second inequality states that dividing the atoms into two distinguishable groups raises the sign:
\begin{equation}
S_{N_1+N_2}<S_{N_1}S_{N_2}\qquad(N_1,N_2\ge1).
\label{eq:rule2}
\end{equation}
If all $N_1+N_2$ draws are different, so are the draws within each group, and therefore $F_{N_1+N_2}\le F_{N_1}F_{N_2}$. The permutations that do not mix the groups contribute $B_{N_1}B_{N_2}$ to $B_{N_1+N_2}$, and the others add positive terms. The quotient of the two relations is Eq.~\eqref{eq:rule2}.

\subsection{A count of pairs for the size}

In the isotropic trap at small $b$, Eq.~\eqref{eq:rk} gives $r_k\simeq b^{3(k-1)}/k^3$, so the weight of a permutation is of order $b^{3|\sigma|}$. Collect the terms of Eq.~\eqref{eq:W} with $|\sigma|=j$ into $A_j$. The first of these sums contains the single exchanges, $A_1=\frac12N(N-1)r_2$. For $b\to0$ at fixed $N$,
\begin{equation}
\ln W_N^\xi=\xi A_1+\left(A_2-\tfrac12A_1^2\right)+O(b^9).
\end{equation}
The second-order term is the same for both statistics and cancels in the sign. Thus $\Lambda=2A_1+O(b^9)$, which motivates the pair estimate
\begin{equation}
\Lambda_{\rm p}=N(N-1)\,r_2=N(N-1)\prod_\alpha\tanh\frac{b_\alpha}{2}.
\label{eq:pair}
\end{equation}
It is twice the number of pairs of identical atoms times the weight of one exchange. In the reference state $\Lambda_{\rm p}=1.175$. The predictions below take the factor by which $\Lambda_{\rm p}$ changes as the factor by which $\Lambda$ changes. Multiplying $\Lambda$ by a factor raises $S$ to that power.

\subsection{The six changes}

\paragraph{(a) Half the temperature, or twice the frequency.}
\emph{Reasoning.} Temperature and frequency enter Eq.~\eqref{eq:rk} through their ratio. Both changes turn $b$ into $2b$ and have the same effect, and by Eq.~\eqref{eq:rule1} the sign falls. The small-$b$ form $r_2\simeq(b/2)^3$ suggests that $\Lambda$ grows eightfold. Since the hyperbolic tangent is concave for positive argument, the pair estimate gives a smaller factor, $[\tanh b/\tanh(b/2)]^3=6.80$.

\emph{Calculation.} Equation~\eqref{eq:det} at $2b=0.960$ gives $S=4.87 \times 10^{-4}$, so $\Lambda$ grows by the factor $6.47$. By Eq.~\eqref{eq:cost} the same relative error now takes $4.4 \times 10^{5}$ times as many samples.

On further cooling $\Lambda_{\rm p}$ stays below $N(N-1)$, whereas $\Lambda$ grows without bound. The ten fermions of the ground state fill the shells with zero, one and two quanta, which hold one, three and six levels. Their energy lies $15\hbar\omega$ above that of the bosonic ground state. Both ground states are non-degenerate, so $Se^{15b}\to1$ as $b\to\infty$, and the pair estimate does not extend to this limit.

\paragraph{(b) Twice the mass.}
\emph{Reasoning.} Replace the atoms by model fermions of mass $2m$. Define the thermal wavelength $\lambda$ and the root-mean-square width $\ell$ of the classical cloud along one axis by
\begin{equation}
\lambda=\sqrt{\frac{2\pi\hbar^2\beta}{m}},\qquad \ell=\frac{1}{\sqrt{\beta m\omega^2}},\qquad \frac{\lambda}{\ell}=\sqrt{2\pi}\,b .
\end{equation}
In the reference state $\lambda=2.25\,\mu$m and $\ell=1.87\,\mu$m. The exchange weights depend on the ratio of these lengths. At fixed frequency both shrink by $\sqrt2$, and the sign should stay the same. At fixed spring constant $m\omega^2$ the cloud keeps its width while the wavelength shrinks. Then $b$ becomes $b/\sqrt2$ and the sign rises. The small-$b$ form predicts the factor $2^{-3/2}=0.354$ for $\Lambda$, and the pair estimate predicts $0.364$.

\emph{Calculation.} At fixed frequency the mass is absent from Eq.~\eqref{eq:rk}, so every entry of the determinant is unchanged and $S=S_{\rm ref}$. At fixed spring constant the determinant gives $S=0.652$, and $\Lambda$ is multiplied by $0.363$.

\paragraph{(c) Twenty atoms.}
\emph{Reasoning.} Equation~\eqref{eq:rule2} with $N_1=N_2=10$ gives $S_{20}<S_{\rm ref}^2$. The sign falls, and $\Lambda$ more than doubles. At fixed trap and temperature the weight $r_2$ is unchanged, while the number of pairs grows from 45 to $190$. The predicted factor for $\Lambda$ is their ratio, $4.22$.

\emph{Calculation.} The determinant of order twenty gives $S=0.00622$, below the bound $S_{\rm ref}^2=0.0947$. The factor for $\Lambda$ is $4.31$.

The pair estimate also predicts the heating that undoes this loss. It keeps its reference value if $\tanh(b/2)$ is divided by the cube root of the ratio of the pair numbers, which requires $T=164$~nK. For twenty atoms at that temperature the determinant gives $S=0.308$, within one per cent of $S_{\rm ref}$.

\paragraph{(d) Two internal states.}
\emph{Reasoning.} Let both states feel the same trap, with populations fixed at five each. Atoms in different states are not exchanged, so the sign is $S_5^2$, and by Eq.~\eqref{eq:rule2} it exceeds $S_{10}$. Populations $N_1$ and $10-N_1$ leave $20+(N_1-5)^2$ pairs of identical atoms, a number that is smallest for the equal division. There 20 of the original 45 pairs remain, and $\Lambda$ should be multiplied by $4/9=0.444$.

\emph{Calculation.} The determinant of order five gives $S_5=0.770$ for each species and $S=0.593$ for the mixture. The factor for $\Lambda$ is $0.443$, and the number of samples falls by the factor $5.2$.

\paragraph{(e) Stiffer or frozen axes.}
\emph{Reasoning.} Equation~\eqref{eq:rule1} holds for each axis separately, so every stiffening lowers the sign. The exchange weight contains one hyperbolic tangent per axis. Doubling $\omega_z$ should therefore multiply $\Lambda$ by $\tanh b/\tanh(b/2)=1.89$. The response saturates as $\omega_z\to\infty$: the factor of that axis in every $r_k$ tends to one, and the gas becomes two-dimensional. The predicted factor is then $\coth(b/2)=4.25$. Freezing a second axis applies the same factor again, for a total of $18.0$.

\emph{Calculation.} With $\omega_z$ doubled the determinant gives $S=0.107$, a factor $1.90$ in $\Lambda$. With one axis frozen it gives $S=0.00723$, a factor $4.18$. With two axes frozen the sign has a closed form. Adding $0,1,\dots,N-1$ to the quantum numbers $n_1\le\dots\le n_N$ of a bosonic state maps the bosonic states one to one onto the fermionic states. Each energy rises by $\frac12N(N-1)\hbar\omega$, so
\begin{equation}
S=\exp\left[-\tfrac12N(N-1)\,b\right]\qquad\text{(one dimension)}.
\end{equation}
This gives $S=4.18 \times 10^{-10}$, in agreement with the determinant, and a factor $18.3$ in $\Lambda$. Here the pair estimate amounts to replacing $b/2$ by the smaller number $\tanh(b/2)$.

\paragraph{(f) Two time slices.}
\emph{Reasoning.} Split $h$ into its kinetic part $K$ and potential part $V$, put $\tau=\beta/P$, and replace $e^{-\beta h}$ by the primitive product $(e^{-\tau V/2}e^{-\tau K}e^{-\tau V/2})^P$. This is again a one-particle operator with a positive kernel, so Eq.~\eqref{eq:rec} holds with new traces $z_k$. A cycle of length $k$ is now a ring of $L=kP$ beads. For each axis its Gaussian integral is the inverse square root of the determinant of a cyclic matrix, whose eigenvalues have the product
\begin{equation}
\prod_{l=0}^{L-1}\left[2+\frac{b^2}{P^2}-2\cos\frac{2\pi l}{L}\right]=4\sinh^2\frac{L\theta}{2},\qquad \sinh\frac\theta2=\frac{b}{2P}.
\end{equation}
The traces therefore keep the form of Eq.~\eqref{eq:rk}, with $b$ replaced by
\begin{equation}
b_P=P\theta=2P\,\mathrm{arsinh}\frac{b}{2P}=b-\frac{b^3}{24P^2}+O(P^{-4}).
\end{equation}
Since $b_P<b$, the discretised gas has the sign of a warmer gas, and $S$ rises. With $d\ln r_2/db=3/\sinh b$, the pair estimate predicts to order $P^{-2}$
\begin{equation}
\frac{\Delta S}{S}\simeq\Lambda_{\rm p}\,\frac{b^3}{8P^2\sinh b},
\end{equation}
which is $0.81$ per cent for $P=2$.

\emph{Calculation.} At $b_P=0.4788$, in place of $b=0.4799$, the determinant gives a sign larger by $0.82$ per cent. This gain is a discretisation error and vanishes as $P\to\infty$.

\subsection{Comparison}

The table collects the pair estimate, the result of the recursion and the number of samples from Eq.~\eqref{eq:cost}.
\begin{center}
\begin{tabular}{lcccc}
\hline
Condition & $\Lambda_{\rm p}$ & $\Lambda$ & $S$ & $M$\\
\hline
Reference & $1.17$ & $1.18$ & $0.308$ & $9.6 \times 10^{4}$\\
(a) $T/2$ or $2\omega$ & $7.99$ & $7.63$ & $4.87 \times 10^{-4}$ & $4.2 \times 10^{10}$\\
(b) $2m$, fixed $m\omega^2$ & $0.427$ & $0.428$ & $0.652$ & $1.4 \times 10^{4}$\\
(c) $N=20$ & $4.96$ & $5.08$ & $0.00622$ & $2.6 \times 10^{8}$\\
(d) $5+5$ atoms & $0.522$ & $0.522$ & $0.593$ & $1.8 \times 10^{4}$\\
(e) $2\omega_z$ & $2.23$ & $2.24$ & $0.107$ & $8.6 \times 10^{5}$\\
(e) one axis frozen & $4.99$ & $4.93$ & $0.00723$ & $1.9 \times 10^{8}$\\
(e) two axes frozen & $21.2$ & $21.6$ & $4.18 \times 10^{-10}$ & $5.7 \times 10^{22}$\\
(f) $P=2$ & $1.17$ & $1.17$ & $0.310$ & $9.4 \times 10^{4}$\\
\hline
\end{tabular}
\end{center}
All entries rest on the same premises: no interactions, harmonic confinement, fixed populations, and sampling of permutations with the bosonic weight. In every row the sign moves in the direction fixed by Eqs.~\eqref{eq:rule1} and \eqref{eq:rule2}, and the pair estimate reproduces $\Lambda$ to within 6 per cent. The remaining difference enters the sign through the exponential $e^{\Lambda_{\rm p}-\Lambda}$, so that at half the temperature the recursion gives a sign $1.44$ times the estimate $e^{-\Lambda_{\rm p}}$.